# The Thermochemical Lifetime Law of Gate Dielectrics: A Guided Derivation: verification in Python

```python
# Result under test: thermochemical lifetime of a gate dielectric,
#   ln t = ln(-ln(1-f)/nu) + (H0 - p_eff*F)/(kT),  p_eff = dp*(eps_r+2)/3
# t: lifetime, f: broken-bond fraction at failure, nu: attempt frequency,
# H0: zero-field barrier, F: macroscopic field, dp: dipole at the saddle minus
# dipole in the well, eps_r: relative permittivity.
# Internal units: eV, angstrom, elementary charge; fields F in MV/cm.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar, brentq

q_e, hbar, m_e = const.e, const.hbar, const.m_e
k_ev = const.k / q_e
MVCM = 0.01                       # 1 MV/cm in V/angstrom

# Rough model inputs: permittivity, temperature and fields suit SiO2 on 4H-SiC;
# the bond values are illustrative and cannot hold for all of its Si-O bonds
H0, length, charge = 2.8, 1.6, 4.0
eps_r, fraction, temp = 3.9, 1e-3, 423.15
F_stress, F_use, thickness_nm = 9.0, 4.0, 50.0
mass = 28.086 * 15.999 / (28.086 + 15.999) * const.atomic_mass
kT = k_ev * temp
lorentz = (eps_r + 2) / 3
dp = charge * length
p_eff = dp * lorentz
gamma = p_eff * MVCM / kT         # cm/MV
stiffness = 6 * H0 / length**2    # eV/angstrom^2
omega = np.sqrt(stiffness * q_e * 1e20 / mass)
nu = omega / (2 * np.pi)
F_c = 1.5 * H0 / (p_eff * MVCM)


def stationary_points(energy):
    """Well and saddle positions found by direct search."""
    well = minimize_scalar(energy, bounds=(-0.5 * length, 0.5 * length),
                           method="bounded", options={"xatol": 1e-9}).x
    saddle = minimize_scalar(lambda x: -energy(x),
                             bounds=(0.5 * length, 1.5 * length),
                             method="bounded", options={"xatol": 1e-9}).x
    return well, saddle


# Test: barrier derivatives for an asymmetric bond with nonlinear dipole,
# changing polarizability and a large constant dipole
c_extra, mu_const, mu_curve, alpha_change = 1.5, 5.0, 0.15, 0.5


def dipole(x):
    return mu_const + charge * (x + mu_curve * x**2)


def general_barrier(local_field):
    def energy(x):
        y = x / length
        bare = H0 * (3*y**2 - 2*y**3) + c_extra * y**2 * (1-y)**2
        return (bare - dipole(x) * local_field
                - 0.5 * alpha_change * y * local_field**2)
    well, saddle = stationary_points(energy)
    return energy(saddle) - energy(well)


h = 0.005
b_minus, b_zero, b_plus = [general_barrier(v) for v in (-h, 0.0, h)]
first_num = (b_plus - b_minus) / (2*h)
second_num = (b_plus - 2*b_zero + b_minus) / h**2
K_well = (6*H0 + 2*c_extra) / length**2
K_saddle = (6*H0 - 2*c_extra) / length**2
slope_saddle = charge * (1 + 2*mu_curve*length)
second_formula = (charge**2/K_well + slope_saddle**2/K_saddle
                  - alpha_change)
dipole_change = dipole(length) - dipole(0.0)
assert abs(first_num + dipole_change) < 2e-3 * dipole_change
assert abs(second_num / second_formula - 1) < 5e-3

# Test: Lorentz field from a slab of point dipoles on a cubic lattice.
# The sum is direct inside a disc; the smooth remainder is integrated.
radius = 150
grid = np.arange(-radius, radius + 1)
rho2 = (grid[:, None]**2 + grid[None, :]**2).astype(float)
rho2 = rho2[rho2 <= radius**2]
lattice_sum = 0.0
for z in range(-6, 7):
    r2 = rho2 + z*z
    r2 = r2[r2 > 0]
    lattice_sum += np.sum((3*z*z - r2) / r2**2.5)
    lattice_sum -= 2*np.pi*radius**2 / (radius**2 + z*z)**1.5
lorentz_num = 1 + lattice_sum / (4*np.pi)
assert abs(lorentz_num - 1/3) < 1e-3

# Test: cross energy of a dipole and an applied field in a polarizable cluster.
# The cluster is elongated along the field: in a cube the neighbours' fields
# nearly cancel at the centre and the test would not probe the local field.
short_axis, long_axis = range(-1, 2), range(-5, 6)
sites = np.array([(x, y, z) for x in short_axis for y in short_axis
                  for z in long_axis], float)
n_sites = len(sites)
diff = sites[:, None] - sites[None, :]
dist = np.sqrt(np.sum(diff**2, axis=2))
np.fill_diagonal(dist, 1.0)
tensor = (3*diff[..., :, None]*diff[..., None, :]/dist[..., None, None]**5
          - np.eye(3)/dist[..., None, None]**3)
tensor[np.arange(n_sites), np.arange(n_sites)] = 0
T_mat = tensor.transpose(0, 2, 1, 3).reshape(3*n_sites, 3*n_sites)
polar = 3/(4*np.pi) * (eps_r-1)/(eps_r+2)
response = np.eye(3*n_sites)/polar - T_mat
centre_z = 3*(n_sites//2) + 2
applied_unit = np.tile([0.0, 0.0, 1.0], n_sites)
perm_unit = np.zeros(3*n_sites)
perm_unit[centre_z] = 1


def cluster_energy(perm, applied):
    p_vec, e_vec = perm*perm_unit, applied*applied_unit
    induced = np.linalg.solve(response, e_vec + T_mat @ p_vec)
    total = induced + p_vec
    return (induced @ induced/(2*polar) - 0.5*total @ T_mat @ total
            - total @ e_vec)


cross = (cluster_energy(1, 1) - cluster_energy(1, 0)
         - cluster_energy(0, 1) + cluster_energy(0, 0))
induced_only = np.linalg.solve(response, applied_unit)
site_field = 1 + (T_mat @ induced_only)[centre_z]
assert abs(cross + site_field) < 1e-8
assert abs(site_field - 1) > 0.1


def tilted_data(field):
    """Numerical well, saddle and energy function of the example bond."""
    force = charge * lorentz * field * MVCM

    def energy(x):
        y = x / length
        return H0*(3*y**2 - 2*y**3) - force*x
    well, saddle = stationary_points(energy)
    return energy, well, saddle


def numerical_barrier(field):
    energy, well, saddle = tilted_data(field)
    return energy(saddle) - energy(well)


def log_flux_rate(field, temperature=temp):
    """Log of one-way thermal flux divided by the well population."""
    energy, well, saddle = tilted_data(field)
    thermal = k_ev * temperature
    x = np.linspace(-length, saddle, 20001)
    weight = trapezoid(np.exp(-(energy(x)-energy(well))/thermal), x)
    speed = np.sqrt(const.k*temperature/(2*np.pi*mass)) * 1e10
    return np.log(speed/weight) - (energy(saddle)-energy(well))/thermal


def log_full_life(field, temperature=temp):
    return np.log(-np.log1p(-fraction)) - log_flux_rate(field, temperature)


def log_linear_life(field):
    return (np.log(-np.log1p(-fraction)/nu)
            + (H0 - p_eff*field*MVCM)/kT)


# Tests: barrier, rate, slopes and activation energy from flux quadrature
for field in (0.0, F_use, F_stress):
    x_red = 1 - field/F_c
    barrier_formula = H0*x_red**1.5
    assert abs(numerical_barrier(field) - barrier_formula) < 1e-7
    rate_formula = np.log(nu*x_red**0.25) - barrier_formula/kT
    assert abs(log_flux_rate(field) - rate_formula) < 0.01
slope_zero = -(log_full_life(0.1) - log_full_life(-0.1))/0.2
slope_stress = -(log_full_life(F_stress+0.1)
                 - log_full_life(F_stress-0.1))/0.2
assert abs(slope_zero/gamma - 1) < 0.01
assert abs(slope_stress/(gamma*np.sqrt(1-F_stress/F_c)) - 1) < 0.01
assert abs(log_full_life(0) - log_linear_life(0)) < 0.01
T_low, T_high = temp-5, temp+5
activation = ((log_full_life(F_stress, T_low)
               - log_full_life(F_stress, T_high))
              / (1/(k_ev*T_low) - 1/(k_ev*T_high)))
assert abs(activation - numerical_barrier(F_stress)) < 0.01
slope_hot = -(log_full_life(0.1, 473.15)
              - log_full_life(-0.1, 473.15))/0.2
assert abs(slope_hot/slope_zero - temp/473.15) < 0.005

# Test: time to a broken fraction from random independent trials
rng = np.random.default_rng(7)
initial = alive = 10_000_000
probability, trial_fraction, steps = 1e-4, 0.05, 0
while alive > (1-trial_fraction)*initial:
    alive -= rng.binomial(alive, probability)
    steps += 1
assert abs(steps*probability/(-np.log1p(-trial_fraction)) - 1) < 0.01

# High-field straight-line fit and its extrapolation
fit_fields = np.linspace(8, 10, 5)
fit_lives = np.array([log_full_life(v) for v in fit_fields])
fit = np.polyfit(fit_fields, fit_lives, 1)
fit_error = np.max(np.abs(np.polyval(fit, fit_fields)-fit_lives))
extrapolation_gap = log_full_life(F_use) - np.polyval(fit, F_use)
assert fit_error < 0.05 and extrapolation_gap > 0

# Random bond directions: solve the surviving fraction directly
u = np.linspace(-1, 1, 40001)


def orientation_factor(field):
    s = gamma*field

    def excess(tau):
        broken = -np.expm1(-tau*np.exp(s*(u-1)))
        return 0.5*trapezoid(broken, u) - fraction
    return brentq(excess, 1e-8, 10)/(-np.log1p(-fraction))


s_stress = gamma*F_stress
random_factor = orientation_factor(F_stress)
assert abs(random_factor/(2*s_stress/(1-np.exp(-2*s_stress))) - 1) < 0.03
random_slope = gamma - (np.log(orientation_factor(F_stress+0.1))
                        - np.log(orientation_factor(F_stress-0.1)))/0.2
assert abs(random_slope/gamma - (1-1/s_stress)) < 0.002

# Nuclear quantum correction: level sum and parabolic-barrier transmission
a = hbar*omega/(const.k*temp)
levels = np.arange(200)
quantum_population = np.sum(np.exp(-a*(levels+0.5)))
e_red = np.linspace(-40, 60, 100001)
transmission = trapezoid(np.exp(-e_red-np.logaddexp(0, -2*np.pi*e_red/a)),
                         e_red)
quantum_factor = transmission/(a*quantum_population)
assert abs(quantum_factor/(np.sinh(a/2)/np.sin(a/2)) - 1) < 1e-4

# Electron tunnelling: metal-like supply through a triangular barrier
barrier_electron, mass_ratio = 2.7, 0.42


def wkb_scale(field):
    return (4*np.sqrt(2*mass_ratio*m_e)*q_e**1.5
            / (3*hbar*q_e*field*1e8))


def tunnel_current(field, temperature):
    energy = np.linspace(-2, barrier_electron+1, 80001)
    gap = np.maximum(barrier_electron-energy, 0)
    thermal = k_ev*temperature
    supply = np.logaddexp(0, -energy/thermal)
    integral = trapezoid(np.exp(-wkb_scale(field)*gap**1.5)*supply, energy)
    factor = q_e*m_e*const.k*temperature/(2*np.pi**2*hbar**3)
    return factor*integral*q_e*1e-4


cold_formula = (q_e**3*(F_stress*1e8)**2
                / (8*np.pi*const.h*barrier_electron*q_e*mass_ratio)
                * np.exp(-wkb_scale(F_stress)*barrier_electron**1.5)*1e-4)
assert abs(tunnel_current(F_stress, 30)/cold_formula - 1) < 0.10

life_stress = np.exp(log_linear_life(F_stress))
life_use = np.exp(log_linear_life(F_use))
J_stress = tunnel_current(F_stress, temp)
J_use = tunnel_current(F_use, temp)
alpha_unit = 4*np.pi*const.epsilon_0*1e-10/q_e
polar_shift = 0.5*alpha_unit*(lorentz*F_stress*MVCM)**2
trap_density = 1e12
trap_field = q_e*trap_density*1e4/(const.epsilon_0*eps_r)/1e8
healing_barrier = kT*np.log(nu*life_use)
year = const.Julian_year

print(f"Zero-field barrier: {H0:.2f} eV")
print(f"Bond displacement to saddle: {length:.2f} angstrom")
print(f"Effective moving charge: {charge:.1f} e")
print(f"Reduced Si-O mass: {mass/const.atomic_mass:.2f} u")
print(f"Relative permittivity: {eps_r:.1f} (dimensionless)")
print(f"Critical broken fraction: {fraction:.4f} (dimensionless)")
print(f"Temperature: {temp:.2f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Oxide thickness: {thickness_nm:.0f} nm")
print(f"Stress field: {F_stress:.1f} MV/cm")
print(f"Use field: {F_use:.1f} MV/cm")
print(f"Stress voltage: {F_stress*thickness_nm*0.1:.1f} V")
print(f"Use voltage: {F_use*thickness_nm*0.1:.1f} V")
print(f"Lattice-sum Lorentz coefficient: {lorentz_num:.5f} (dimensionless)")
print(f"Cluster local/applied field: {site_field:.4f} (dimensionless)")
print(f"Local-field factor: {lorentz:.4f} (dimensionless)")
print(f"Bare dipole change: {dp:.2f} e angstrom")
print(f"Effective dipole change: {p_eff:.3f} e angstrom")
print(f"Attempt frequency: {nu:.3e} Hz")
print(f"Linear-law field slope gamma: {gamma:.4f} cm/MV")
print(f"Linear barrier at stress: {H0-p_eff*F_stress*MVCM:.4f} eV")
print(f"Linear barrier at use: {H0-p_eff*F_use*MVCM:.4f} eV")
print(f"Linear-law lifetime at stress: {life_stress:.3e} s")
print(f"Linear-law lifetime at use: {life_use:.3e} s")
print(f"Linear-law lifetime at use: {life_use/year:.3e} years")
print(f"Field where full barrier vanishes: {F_c:.2f} MV/cm")
print(f"Full barrier at stress: {numerical_barrier(F_stress):.4f} eV")
print(f"Full barrier at use: {numerical_barrier(F_use):.4f} eV")
print(f"Activation energy from temperature at stress: {activation:.4f} eV")
print(f"Full-shape lifetime at stress: {np.exp(log_full_life(F_stress)):.3e} s")
print(f"Full-shape lifetime at use: {np.exp(log_full_life(F_use)):.3e} s")
print(f"Full-shape local slope at stress: {slope_stress:.4f} cm/MV")
print(f"Fitted slope over 8 to 10 MV/cm: {-fit[0]:.4f} cm/MV")
print(f"Largest fit error in ln lifetime: {fit_error:.4f} (dimensionless)")
print(f"Fit-extrapolated lifetime at use: {np.exp(np.polyval(fit,F_use)):.3e} s")
print(f"Full/extrapolated lifetime at use: {np.exp(extrapolation_gap):.3f}")
print(f"Reduced coupling s at stress: {s_stress:.3f} (dimensionless)")
print(f"Random/aligned lifetime at stress: {random_factor:.2f}")
print(f"Random-direction slope at stress: {random_slope:.4f} cm/MV")
print(f"Barrier shift per 1 cubic angstrom: {polar_shift:.5f} eV")
print(f"Nuclear quantum rate factor: {quantum_factor:.4f} (dimensionless)")
print(f"Trapped sheet density considered: {trap_density:.1e} cm^-2")
print(f"Largest field shift from a uniformly smeared trapped sheet: {trap_field:.4f} MV/cm")
print(f"Linear-law lifetime factor from that shift: {np.exp(gamma*trap_field):.3f}")
print(f"Reverse barrier for healing in use life: {healing_barrier:.3f} eV")
print(f"Electron barrier: {barrier_electron:.2f} eV")
print(f"Oxide tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"Tunnelling current at stress: {J_stress:.3e} A/cm2")
print(f"Tunnelling current at use: {J_use:.3e} A/cm2")
print(f"Fluence over linear stress life: {J_stress*life_stress:.3e} C/cm2")
print(f"Fluence over linear use life: {J_use*life_use:.3e} C/cm2")
print("all assertions hold")
```

Printed output:

```
Zero-field barrier: 2.80 eV
Bond displacement to saddle: 1.60 angstrom
Effective moving charge: 4.0 e
Reduced Si-O mass: 10.19 u
Relative permittivity: 3.9 (dimensionless)
Critical broken fraction: 0.0010 (dimensionless)
Temperature: 423.15 K
Thermal energy: 0.03646 eV
Oxide thickness: 50 nm
Stress field: 9.0 MV/cm
Use field: 4.0 MV/cm
Stress voltage: 45.0 V
Use voltage: 20.0 V
Lattice-sum Lorentz coefficient: 0.33333 (dimensionless)
Cluster local/applied field: 1.6482 (dimensionless)
Local-field factor: 1.9667 (dimensionless)
Bare dipole change: 6.40 e angstrom
Effective dipole change: 12.587 e angstrom
Attempt frequency: 1.254e+13 Hz
Linear-law field slope gamma: 3.4518 cm/MV
Linear barrier at stress: 1.6672 eV
Linear barrier at use: 2.2965 eV
Linear-law lifetime at stress: 5.733e+03 s
Linear-law lifetime at use: 1.794e+11 s
Linear-law lifetime at use: 5.685e+03 years
Field where full barrier vanishes: 33.37 MV/cm
Full barrier at stress: 1.7474 eV
Full barrier at use: 2.3119 eV
Activation energy from temperature at stress: 1.7473 eV
Full-shape lifetime at stress: 5.613e+04 s
Full-shape lifetime at use: 2.832e+11 s
Full-shape local slope at stress: 2.9393 cm/MV
Fitted slope over 8 to 10 MV/cm: 2.9392 cm/MV
Largest fit error in ln lifetime: 0.0153 (dimensionless)
Fit-extrapolated lifetime at use: 1.374e+11 s
Full/extrapolated lifetime at use: 2.061
Reduced coupling s at stress: 31.066 (dimensionless)
Random/aligned lifetime at stress: 63.08
Random-direction slope at stress: 3.3389 cm/MV
Barrier shift per 1 cubic angstrom: 0.00109 eV
Nuclear quantum rate factor: 1.1838 (dimensionless)
Trapped sheet density considered: 1.0e+12 cm^-2
Largest field shift from a uniformly smeared trapped sheet: 0.4640 MV/cm
Linear-law lifetime factor from that shift: 4.961
Reverse barrier for healing in use life: 2.045 eV
Electron barrier: 2.70 eV
Oxide tunnelling mass: 0.42 electron masses
Tunnelling current at stress: 5.013e-02 A/cm2
Tunnelling current at use: 1.552e-13 A/cm2
Fluence over linear stress life: 2.874e+02 C/cm2
Fluence over linear use life: 2.784e-02 C/cm2
all assertions hold
```
